# Burgers path from bcc to hcp: strain, shuffle and variants

The path joins a bcc crystal with cubic lattice parameter $a_b$ to an hcp crystal with parameters $a_h$ and $c_h$. It consists of a homogeneous stretch, a relative sliding of alternate atomic planes (the shuffle) and a rigid rotation. The problems below derive these parts in turn, count the resulting variants, and apply the result to a model zirconium film.

**Conventions**

- Subscript $b$ marks bcc directions and planes, subscript $h$ marks hcp ones.
- The working axes are $x\parallel[001]_b$, $y\parallel[1\bar10]_b$ and $z\parallel[110]_b$. They are orthogonal and right-handed.
- A stretch $\lambda$ is final length divided by initial length, so $\lambda-1$ is positive for elongation.
- A positive rotation about $z$ turns $x$ towards $y$.
- The lattice correspondence is a premise: the $(110)_b$ planes become the basal planes of hcp, and $[001]_b$ becomes a close-packed row of the basal plane.

## Problem 1. One cell for both crystals

Describe bcc and hcp by orthogonal cells with four atoms each, with edges along $x$, $y$, $z$.

**Solution.** In bcc, the shortest lattice vectors along the three axes are $a_b[001]$, $a_b[1\bar10]$ and $a_b[110]$. The cell edges are therefore

$$a_b,\qquad \sqrt2\,a_b,\qquad \sqrt2\,a_b .$$

The cell volume is $2a_b^3$. Since a cubic cell of volume $a_b^3$ holds two atoms, this cell holds four.

The vector $\tfrac12a_b[1\bar11]$ has components $(a_b/2,\;a_b/\sqrt2,\;0)$ and leads to the centre of the $xy$ face. The vector $a_b[100]$ has components $(0,\;a_b/\sqrt2,\;a_b/\sqrt2)$ and leads to the next $(110)_b$ plane. In fractions of the cell edges, the atoms sit at

$$(0,0,0),\quad(\tfrac12,\tfrac12,0),\quad(0,\tfrac12,\tfrac12),\quad(\tfrac12,0,\tfrac12).$$

In hcp, a basal plane is a triangular lattice of spacing $a_h$. A centred rectangle with sides $a_h$ and $\sqrt3\,a_h$ describes the same lattice. Two basal planes make up one period $c_h$, so the cell edges are

$$a_h,\qquad \sqrt3\,a_h,\qquad c_h .$$

The lower plane again has atoms at $(0,0,0)$ and $(\tfrac12,\tfrac12,0)$. The upper plane is at height $\tfrac12$, and its lateral position is found in Problem 4.

## Problem 2. The principal stretches

Find the stretch that carries the bcc cell into the hcp cell, and write it in cubic axes.

**Solution.** Each cell edge keeps its direction and changes its length. The edges are mutually orthogonal, so the map is a pure stretch $U$ with principal axes $x$, $y$, $z$. Dividing the edges pairwise gives

$$\lambda_1=\frac{a_h}{a_b}\ \text{along }[001]_b,\qquad
\lambda_2=\sqrt{\frac32}\,\frac{a_h}{a_b}\ \text{along }[1\bar10]_b,\qquad
\lambda_3=\frac{c_h}{\sqrt2\,a_b}\ \text{along }[110]_b .$$

In the cubic axes $[100]$, $[010]$, $[001]$, the same tensor reads

$$U=\begin{pmatrix}p&q&0\\ q&p&0\\ 0&0&\lambda_1\end{pmatrix},\qquad p=\frac{\lambda_2+\lambda_3}2,\qquad q=\frac{\lambda_3-\lambda_2}2 .$$

Applied to $(1,1,0)$ it returns the factor $p+q=\lambda_3$, and applied to $(1,-1,0)$ the factor $p-q=\lambda_2$, as required.

The volume ratio is the determinant:

$$J=\lambda_1\lambda_2\lambda_3=\frac{\sqrt3\,a_h^2c_h}{2a_b^3}.$$

This equals the hcp volume per atom, $\sqrt3\,a_h^2c_h/4$, divided by the bcc volume per atom, $a_b^3/2$.

## Problem 3. Equal volume and ideal axial ratio

Express the stretches through $\gamma=c_h/a_h$ when the volume per atom is unchanged. Then evaluate them for the axial ratio of close-packed equal spheres.

**Solution.** Setting $J=1$ and $c_h=\gamma a_h$ gives $\sqrt3\,\gamma\lambda_1^3/2=1$. Hence

$$\lambda_1=\left(\frac{2}{\sqrt3\,\gamma}\right)^{1/3},\qquad \lambda_2=\sqrt{\frac32}\,\lambda_1,\qquad \lambda_3=\frac{\gamma}{\sqrt2}\,\lambda_1 .$$

For equal spheres, an atom of the upper plane touches three mutually touching atoms of the lower plane. Its lateral distance from each of them is the distance from the centre of an equilateral triangle to a corner, $a_h/\sqrt3$. Its height above them is $c_h/2$. Contact requires

$$\frac{a_h^2}{3}+\frac{c_h^2}{4}=a_h^2\quad\Rightarrow\quad\gamma=\sqrt{\frac83}.$$

Then $\sqrt3\,\gamma=2\sqrt2$, so that

$$\lambda_1=2^{-1/6},\qquad\lambda_2=\sqrt{\frac32}\;2^{-1/6},\qquad\lambda_3=\frac{2}{\sqrt3}\;2^{-1/6}.$$

| Direction in bcc | Stretch at equal volume and ideal axial ratio |
|---|---|
| $[001]$ | 0.891 |
| $[1\bar10]$ | 1.09 |
| $[110]$ | 1.03 |

The crystal shortens along $[001]_b$ and lengthens along the two perpendicular directions. The product of the three stretches is 1.

## Problem 4. The shuffle

Show that the stretch alone does not produce hcp. Find the missing displacement and its wave vector.

**Solution.** A homogeneous stretch leaves fractional coordinates unchanged. After it, the upper plane still has an atom at $(0,\tfrac12,\tfrac12)$. In hcp that atom must lie above the centre of a triangle of the lower plane.

Let its fractional coordinate along $y$ be $Y$, with $x=0$. The triangle has corners at $(0,0)$ and $(\pm\tfrac12,\tfrac12)$. Equal lateral distances, in units of $a_h$, require

$$3Y^2=\frac14+3\left(Y-\frac12\right)^2\quad\Rightarrow\quad 3Y=1\quad\Rightarrow\quad Y=\frac13 .$$

The upper plane must therefore slide from $Y=\tfrac12$ to $Y=\tfrac13$. The relative displacement of adjacent planes is **one sixth of the $[1\bar10]_b$ period**. Measured in the two crystals, its length is

$$\delta_b=\frac{\sqrt2\,a_b}{6},\qquad \delta_h=\frac{\sqrt3\,a_h}{6}.$$

The two lengths describe the same fractional displacement before and after the stretch. Sliding the opposite way, to $Y=\tfrac23$, reaches the other set of triangle centres.

The neighbour distances show what the shuffle does. At the ideal axial ratio, the stretched but unshuffled crystal gives an upper atom two neighbours in the plane below at $\sqrt{11/12}\,a_h$, which is 0.957 $a_h$. Two more lie at $\sqrt{17/12}\,a_h$, which is 1.19 $a_h$. The shuffle replaces these by three neighbours at $a_h$. The plane above supplies three more by mirror symmetry, and the atom's own plane supplies six, which makes twelve nearest neighbours.

To obtain the wave vector, share the displacement equally, so that successive planes move by $+\delta_b/2$ and $-\delta_b/2$ along $[1\bar10]_b$. The pattern in the bcc crystal is

$$\mathbf u(\mathbf r)=\frac{\delta_b}{2}\,\hat{\mathbf y}\,\cos(\mathbf q\cdot\mathbf r),\qquad \mathbf q=\frac{2\pi}{a_b}\left(\tfrac12,\tfrac12,0\right).$$

The planes are $a_b/\sqrt2$ apart and $|\mathbf q|=\sqrt2\,\pi/a_b$. The phase therefore advances by $\pi$ from one plane to the next, and the cosine alternates between $+1$ and $-1$. This $\mathbf q$ is the N point of the bcc Brillouin zone. The displacement is perpendicular to $\mathbf q$. With the convention that T$_1$ denotes the transverse branch with propagation along $[110]$ and polarisation along $[1\bar10]$, the shuffle has the pattern of the N-point T$_1$ mode.

## Problem 5. The rotation that gives the Burgers orientation

The Burgers orientation relation is

$$(110)_b\parallel\text{hcp basal plane},\qquad \langle111\rangle_b\parallel\langle11\bar20\rangle_h .$$

Find the rotation that must follow the stretch.

**Solution.** The direction $[1\bar11]_b$ lies in the $(110)_b$ plane. The atom-to-atom vector along it is $(a_b/2,\;a_b/\sqrt2)$ in the $xy$ plane. Its angle from $x$ is $\arctan\sqrt2$, or 54.7 degrees.

The stretch turns this vector into

$$\left(\frac{a_h}{2},\;\frac{\sqrt3\,a_h}{2}\right),$$

which has length $a_h$ and angle $\pi/3$ from $x$. It has become a close-packed row $\langle11\bar20\rangle_h$, but it has left its original direction. A rotation about $z$ by $-\theta$ brings it back, with

$$\theta=\frac\pi3-\arctan\sqrt2,\qquad \tan\theta=\frac{\sqrt3-\sqrt2}{1+\sqrt6}.$$

The value is 5.26 degrees. It contains no lattice parameter, because $\lambda_2/\lambda_1=\sqrt{3/2}$ for every $a_h$, $a_b$ and $c_h$.

The complete homogeneous deformation is $F=RU$, with $R$ the rotation. The row along $[1\bar11]_b$ keeps its direction under $F$ and is stretched by $2a_h/(\sqrt3\,a_b)$.

The plane contains a second direction of this family, $[\bar111]_b$, at the angle $-\arctan\sqrt2$. Keeping that row fixed requires the rotation $+\theta$. One stretch thus leads to two Burgers orientations.

## Problem 6. Counting the variants

How many different stretches, and how many different hcp orientations, can one bcc crystal produce? Take the three principal stretches to be distinct.

**Solution.** The bcc point group has 48 operations. Applying them all to one product variant generates every equivalent one. The number of distinct results is 48 divided by the number of operations that leave the variant unchanged.

*Strain variants.* An operation leaves $U$ unchanged if it maps each principal axis onto itself, up to sign. There are eight such sign combinations. All eight belong to the cubic group, because $[001]$, $[1\bar10]$ and $[110]$ are twofold axes of the cube, the planes normal to them are mirrors, and the cube has an inversion centre. The count is $48/8=6$, one for each $\langle110\rangle_b$ axis that can become the $c$ axis.

The premise of distinct stretches matters. From Problem 2, $\lambda_3/\lambda_2=\gamma/\sqrt3$. At $\gamma=\sqrt3$ these two stretches coincide, $U$ depends on the cube axis $[001]_b$ alone, and three strain variants remain.

*Orientation variants.* An operation that preserves the hcp orientation must preserve the $c$ axis, so it is one of the same eight. It must also preserve the directions of the close-packed rows. After the rotation $-\theta$, these lie at $-\theta$ plus multiples of $\pi/3$. Reversing $x$ or $y$ alone sends them to $+\theta$ plus multiples of $\pi/3$. The two sets differ, because $2\theta$ lies between 0 and $\pi/3$. The four operations that remain are the identity, the inversion, the half-turn about $z$ and the mirror normal to $z$. The count is $48/4=12$.

| Choice | Number of options | Effect |
|---|---|---|
| $\langle110\rangle_b$ axis that becomes $c$ | 6 | new strain, new orientation |
| sign of the rotation $\theta$ | 2 | same strain, new orientation |
| sign of the shuffle | 2 | same strain, same orientation |

The last row follows from the atom positions. Translating the crystal with $Y=\tfrac13$ by $(0,-\tfrac13,\tfrac12)$ gives the crystal with $Y=\tfrac23$. The sign of the shuffle therefore creates a shifted copy and no new orientation.

*Average strain.* The mean of the six stretches is unchanged by every cubic operation, so it is a multiple of the unit tensor. Each variant has the same trace, hence

$$\frac16\sum_{k=1}^{6}U_k=\frac{\lambda_1+\lambda_2+\lambda_3}{3}\,\mathbf 1 .$$

Equal amounts of all six strain variants cancel the shape change at this linear level and leave a uniform dilation or contraction.

## Problem 7. A zirconium film passing from β to α

A zirconium contact film on a wafer cools from β (bcc) to α (hcp). The coexistence temperature without stress is taken as $T_0=$ 1135 K. The model uses these assumed parameters:

- lattice parameters $a_b=$ 3.61 Å, $a_h=$ 3.25 Å and $c_h=$ 5.2 Å at $T_0$;
- latent heat $L=$ 40 meV per atom, absorbed on going from α to β;
- an equal biaxial tension $\sigma=$ 100 MPa in the film plane;
- β grains with $[110]_b$ along the film normal $\mathbf n$.

Find the stretches, the shuffle and the strain variants that the tension favours.

**Solution.** *Stretches and shuffle.* The formulas of Problems 2 and 4 give, for the model:

| Quantity | Value |
|---|---|
| $\lambda_1$ along $[001]_b$ | 0.900 |
| $\lambda_2$ along $[1\bar10]_b$ | 1.10 |
| $\lambda_3$ along $[110]_b$ | 1.02 |
| volume change $J-1$ | 1.11 percent |
| relative shuffle $\delta_b$, measured in β | 0.851 Å |
| relative shuffle $\delta_h$, measured in α | 0.938 Å |

The rotation is the angle $\theta$ of Problem 5, since it does not depend on the lattice parameters.

*Work of the tension.* Let $\sigma$ be a fixed force per area of the undeformed β film, and let the distortion be the pure stretch $U$, before any rigid rotation. The work per β volume is then $\sigma f$, where $f$ is the sum of the two in-plane normal strains:

$$f=\operatorname{tr}U-\mathbf n\cdot U\mathbf n-2 .$$

The six strain variants fall into three classes:

- **A**, with $c$ along the film normal: $f_A=\lambda_1+\lambda_2-2$.
- **B**, with $c$ in the film plane along $[1\bar10]_b$: the normal takes the stretch $\lambda_2$, so $f_B=\lambda_1+\lambda_3-2$.
- **C**, with $c$ along one of the four other $\langle110\rangle_b$ axes: the matrix of Problem 2 with permuted axes gives $\mathbf n\cdot U\mathbf n=(\lambda_1+p)/2$, so $f_C=\tfrac12\lambda_1+\tfrac34(\lambda_2+\lambda_3)-2$.

*Coexistence temperature.* Take the entropy difference between the phases as constant, $L/T_0$ per atom. Let the elastic response to $\sigma$ contribute equally to both phases, and leave out interfaces and the constraint by surrounding material. With $v_b=a_b^3/2$ the volume per β atom, the free-energy difference per atom is

$$g_\alpha-g_\beta=\frac{L}{T_0}(T-T_0)-v_b\,\sigma f .$$

Setting it to zero gives the shift

$$\Delta T=T-T_0=\frac{T_0\,v_b\,\sigma f}{L}.$$

| Class | Strain variants | $f$ in percent | $\Delta T$ in K |
|---|---|---|---|
| A | 1 | 0.289 | 1.20 |
| B | 1 | −8.12 | −33.8 |
| C | 4 | 4.10 | 17.1 |

On cooling under tension, the four class C variants are the first to fall below β in free energy, at 1152 K in this model. Their $c$ axes make an angle of $\pi/3$ with the film normal. Reversing the sign of $\sigma$ reverses every shift. Under compression of the same size, class B comes first, with its $c$ axis in the film plane.